# Valley isospin and the conductance of a graphene p-n junction: verification in Python

```python
"""Valley-isospin conductance of a graphene p-n junction in the lowest Landau level.

Result under test:  G = (e^2/h) (1 - cos Phi) = 2 (e^2/h) T,  T = (1 - cos Phi)/2
in the limit of a bond length small against the magnetic length l, taken at
fixed ramp length in units of l and fixed potential step in units of hbar v/l.
At a given bond length the lattice correction grows with the ramp length.
Phi : angle between the valley Bloch vectors of the electron edge channels
      at the two edges joined by the junction
T   : transmission probability per spin from the n side to the p side
Armchair ribbon with N dimer lines: Phi = pi + 2 (N+1) theta + 4 chi, where
cos(theta) = -(1+strain)/2 (strain: relative change of the hopping along the
ribbon) and chi is the phase shift made by altered hopping in the edge dimers.
The transmissions come from lattice Green functions that do not use isospin;
two lattice sizes with equal Phi are extrapolated to zero bond length.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# ---------------------------------------------------------------- inputs
HOPPING = 2.7            # eV, rough value for graphene
BOND = 0.142             # nm, rough value for graphene
LATTICE = np.sqrt(3) * BOND
HBAR_V = 1.5 * HOPPING * BOND
FIELD_T = 10.0
TEMPERATURE_K = 4.0
STEP_EV = 0.040          # potential is -STEP on the n side, +STEP on the p side
RAMP_HALF_NM = 40.0
PERMITTIVITY = 4.0       # rough effective relative permittivity
EDGE_CHANGE = 0.10       # rough relative change of the edge-dimer hopping

l_mag = np.sqrt(const.hbar / (const.e * FIELD_T)) * 1e9
unit_energy = HBAR_V / l_mag
step_scaled = STEP_EV / unit_energy


# ---------------------------------------------------------------- edge spectrum
def edge_levels(k, sector, vectors=False):
    """Half-plane Dirac levels, b(0) = sector*a(0), on a staggered grid.

    Sites alternate a, b, a, b...; energy unit hbar v/l, length unit l.
    """
    n, h = 2000, 0.01
    link = np.arange(1, n)
    off = np.where(link % 2 == 1, 1.0, -1.0) / h + (link * h / 2 + k) / 2
    diag = np.zeros(n)
    diag[0] = sector * (-1 / h + k / 2)
    out = eigh_tridiagonal(diag, off, eigvals_only=not vectors,
                           select='v', select_range=(-2.0, 2.0))
    return (out[0], out[1], h) if vectors else out


def cylinder_condition(energy, k):
    nu = energy**2 / 2
    z = np.sqrt(2) * k
    return float(mp.pcfd(nu, z) - energy / np.sqrt(2) * mp.pcfd(nu - 1, z))


window = np.inf
zeroth_branch = []
for k in np.linspace(-3, 1, 41):
    plus, minus = edge_levels(k, +1), edge_levels(k, -1)
    positive, negative = plus[plus > 0], plus[plus < 0]
    zeroth_branch.append(positive[0] if len(positive) else np.inf)
    if len(negative):
        window = min(window, -negative.max())
    if len(positive) > 1:
        window = min(window, positive[1])
    # inside +-1 one sector holds only electron states, the other only hole states
    assert np.all(plus[np.abs(plus) < 1] > 0)
    assert np.all(minus[np.abs(minus) < 1] < 0)
zeroth_branch = np.array(zeroth_branch)
finite = zeroth_branch[np.isfinite(zeroth_branch)]
assert np.all(np.diff(finite) > 0)          # electron channel has one direction
assert step_scaled < window < np.sqrt(2)

root_error = 0.0
for k in (-1.0, 0.0, 0.5):
    levels = edge_levels(k, +1)
    root = brentq(cylinder_condition, 1e-6, np.sqrt(2), args=(k,))
    root_error = max(root_error, abs(root - levels[levels > 0][0]))
    if k == 0.0:
        root_at_zero = root
assert root_error < 5e-3                    # grid spacing 0.01

values, states, spacing = edge_levels(-0.5, +1, vectors=True)
pick = np.where(values > 0)[0][0]
state = states[:, pick]
wall_product = state[0]**2 / spacing
bulk_side = values[pick] * (np.sum(state[1::2]**2) - np.sum(state[0::2]**2))
assert abs(wall_product / bulk_side - 1) < 0.03   # first-order grid error at wall


# ---------------------------------------------------------------- lattice ribbon
def isospin_angle(lines, strain=0.0, edge=0.0):
    theta = np.arccos(-(1 + strain) / 2)
    chi = np.arctan(edge * np.sin(theta) / (1 - edge * np.cos(theta)))
    return np.pi + 2 * (lines + 1) * theta + 4 * chi


def predicted_T(angle):
    return (1 - np.cos(angle)) / 2


def matching_strain(lines, strain, new_lines):
    """Strain that gives a ribbon of another width the same Phi."""
    turn = (lines + 1) * (np.arccos(-(1 + strain) / 2) - 2 * np.pi / 3)
    return -2 * np.cos(2 * np.pi / 3 + turn / (new_lines + 1)) - 1


class Ribbon:
    """Armchair ribbon along y; its width is given in magnetic lengths."""

    def __init__(self, lines, strain=0.0, edge=0.0, width_in_l=7.0):
        line = np.repeat(np.arange(1, lines + 1), 2)
        second = np.tile([0, 1], lines)
        self.x = (line - (lines + 1) / 2) * LATTICE / 2
        self.y = second * BOND + np.where(line % 2 == 0, 1.5 * BOND, 0.0)
        self.l = (lines + 1) * LATTICE / 2 / width_in_l
        self.step = step_scaled * HBAR_V / self.l
        at_edge = (line == 1) | (line == lines)
        dimer = 1 + strain + edge * at_edge

        def hops(shift):
            dx = self.x[None, :] - self.x[:, None]
            dy = self.y[None, :] + shift - self.y[:, None]
            near = np.abs(np.hypot(dx, dy) - BOND) < 0.05 * BOND
            size = np.where(np.abs(dx) < 1e-6, dimer[:, None], 1.0)
            middle = (self.x[None, :] + self.x[:, None]) / 2
            return np.where(near, -HOPPING * size
                            * np.exp(1j * middle * dy / self.l**2), 0)

        self.H = hops(0.0)
        # only these atoms bond to neighbouring cells; the others are eliminated
        outer = (line % 2 == 1) == (second == 0)
        self.outer, self.inner = np.where(outer)[0], np.where(~outer)[0]
        self.V = hops(3 * BOND)[np.ix_(self.outer, self.outer)]
        self.half = 4 * self.l
        self.cells = int(np.ceil(2 * self.half / (3 * BOND))) + 2
        self.Y = (self.y[None, :] + 3 * BOND * np.arange(self.cells)[:, None]
                  - self.half - BOND)
        self.ramp = self.step * np.sin(
            np.pi / 2 * np.clip(self.Y / self.half, -1, 1))
        self.left = self.self_energy(-self.step, 'left')
        self.right = self.self_energy(+self.step, 'right')

    def cell(self, potential, energy=0.0):
        """Energy minus Hamiltonian of one cell, reduced to its outer atoms."""
        A = np.diag(energy - potential + 0j) - self.H
        o, i = self.outer, self.inner
        return A[np.ix_(o, o)] - A[np.ix_(o, i)] @ np.linalg.solve(
            A[np.ix_(i, i)], A[np.ix_(i, o)])

    def self_energy(self, potential, side):
        """Self-energy of a half-infinite lead, by repeated doubling."""
        out = self.V if side == 'right' else self.V.conj().T
        back = out.conj().T
        bulk = self.cell(np.full(len(self.x), potential), 1e-6j)
        surface, a, b = bulk.copy(), out, back
        for _ in range(60):
            g = np.linalg.inv(bulk)
            ag, bg = a @ g, b @ g
            agb = ag @ b
            surface = surface - agb
            bulk = bulk - agb - bg @ a
            a, b = ag @ a, bg @ b
            if np.abs(a).max() + np.abs(b).max() < 1e-10:
                break
        else:
            raise RuntimeError("lead iteration did not converge")
        return out @ np.linalg.inv(surface) @ back

    def transmission(self, potential=None, right=None):
        potential = self.ramp if potential is None else potential
        right = self.right if right is None else right
        V, Vh = self.V, self.V.conj().T
        sigma, chain = self.left, None
        for m in range(self.cells):
            A = self.cell(potential[m]) - sigma
            if m == self.cells - 1:
                A = A - right
            g = np.linalg.inv(A)
            chain = g if chain is None else chain @ V @ g
            sigma = Vh @ g @ V
        gamma_l = 1j * (self.left - self.left.conj().T)
        gamma_r = 1j * (right - right.conj().T)
        return float(np.trace(gamma_l @ chain @ gamma_r @ chain.conj().T).real)


EXTRA_LINES = 42         # a multiple of three keeps Phi of unstrained ribbons
rows = []
cases = [("three-fold width", 83, 0.0, 0.0), ("one line more", 84, 0.0, 0.0),
         ("two lines more", 85, 0.0, 0.0), ("strained", 83, -0.01, 0.0),
         ("strained", 83, -0.02, 0.0), ("strained", 83, -0.03, 0.0),
         ("edge bonds changed", 84, 0.0, EDGE_CHANGE)]
for label, lines, strain, edge in cases:
    small = Ribbon(lines, strain, edge)
    more = lines + EXTRA_LINES
    new_strain = matching_strain(lines, strain, more)
    large = Ribbon(more, new_strain, edge)
    angle = isospin_angle(lines, strain, edge)
    assert abs(np.cos(angle) - np.cos(isospin_angle(more, new_strain, edge))) < 1e-9
    T_small, T_large = small.transmission(), large.transmission()
    ratio_small, ratio_large = BOND / small.l, BOND / large.l
    slope_T = (T_small - T_large) / (ratio_small - ratio_large)
    T_limit = T_large - slope_T * ratio_large
    rows.append((label, lines, strain, edge, angle, T_small, T_large, T_limit))
    if label == "one line more":
        reference, T_reference, slope_reference = small, T_small, slope_T
        reference_ratios = (ratio_small, ratio_large)

# same Phi and same l as the reference, but a longer junction line
long_width = 7.0 * (84 + EXTRA_LINES + 1) / (84 + 1)
long_ribbon = Ribbon(84 + EXTRA_LINES, width_in_l=long_width)
T_long = long_ribbon.transmission()
slope_long = ((T_long - predicted_T(isospin_angle(84 + EXTRA_LINES)))
              / (BOND / long_ribbon.l))

# uniform n-type ribbon: exactly one channel per spin
uniform = np.full_like(reference.ramp, -reference.step)
T_uniform = reference.transmission(
    uniform, reference.self_energy(-reference.step, 'right'))

# disorder confined to the junction region
envelope = np.cos(np.pi / 2 * np.clip(reference.Y / reference.half, -1, 1))**2
smooth_T, atomic_T = [], []
SMOOTH_RMS, ATOMIC_WIDTH = 0.15 * reference.step, 1.5
for seed in range(4):
    rng = np.random.default_rng(seed)
    atomic = ATOMIC_WIDTH * (rng.random(reference.Y.shape) - 0.5)
    atomic_T.append(reference.transmission(reference.ramp + envelope * atomic))
    if seed < 2:
        bumps = np.zeros_like(reference.Y)
        for _ in range(60):
            cx = rng.uniform(reference.x.min(), reference.x.max())
            cy = rng.uniform(-reference.half, reference.half)
            r2 = (reference.x[None, :] - cx)**2 + (reference.Y - cy)**2
            bumps += rng.uniform(-1, 1) * np.exp(-r2 / (2 * reference.l**2))
        bumps *= SMOOTH_RMS / np.sqrt(np.mean(bumps**2))
        smooth_T.append(reference.transmission(reference.ramp + envelope * bumps))

# ---------------------------------------------------------------- output
print(f"magnetic field {FIELD_T:.1f} T, temperature {TEMPERATURE_K:.1f} K")
print(f"hopping {HOPPING:.2f} eV, bond length {BOND:.3f} nm")
print(f"hbar*v = {HBAR_V:.4f} eV nm, v = {HBAR_V*1e-9*const.e/const.hbar:.3e} m/s")
print(f"magnetic length l = {l_mag:.3f} nm")
print(f"energy unit hbar*v/l = {unit_energy*1e3:.2f} meV")
print(f"first Landau level = {np.sqrt(2)*unit_energy*1e3:.1f} meV")
print(f"potential step +-{STEP_EV*1e3:.1f} meV = +-{step_scaled:.3f} hbar*v/l")
print(f"one-channel window = {window:.3f} hbar*v/l = {window*unit_energy*1e3:.1f} meV")
print(f"zeroth edge level at k=0: {root_at_zero:.4f} hbar*v/l")
print(f"edge level, grid minus cylinder formula: {root_error:.1e} hbar*v/l")
print(f"wall identity at k=-0.5/l: {wall_product:.4f} and {bulk_side:.4f} hbar*v/l^2")
print(f"lattice test, N=84: l = {reference.l:.3f} nm, "
      f"B = {const.hbar/const.e/(reference.l*1e-9)**2:.0f} T, "
      f"step {reference.step:.3f} eV")
print(f"bond length / l: {reference_ratios[0]:.4f} (N=84), "
      f"{reference_ratios[1]:.4f} (N={84+EXTRA_LINES})")
print(f"uniform n ribbon: T = {T_uniform:.5f}")
print(f"T per spin at N, at N+{EXTRA_LINES}, extrapolated to zero bond length, formula:")
for label, lines, strain, edge, angle, T_small, T_large, T_limit in rows:
    folded = np.degrees(np.arccos(np.clip(np.cos(angle), -1, 1)))
    print(f" {label}: N={lines}, strain {strain:+.3f}, edge {edge:+.2f}, "
          f"Phi {folded:.1f} deg: {T_small:.4f}, {T_large:.4f}, "
          f"{T_limit:.4f}, {predicted_T(angle):.4f}")
print(f"longer junction, N={84+EXTRA_LINES}, width {long_width:.2f} l, "
      f"l = {long_ribbon.l:.3f} nm: T = {T_long:.4f}")
print(f"smooth disorder (N=84), rms before envelope {SMOOTH_RMS*1e3:.1f} meV: T = "
      + ", ".join(f"{T:.4f}" for T in smooth_T))
print(f"atomic disorder (N=84), full width before envelope {ATOMIC_WIDTH:.1f} eV: T = "
      + ", ".join(f"{T:.4f}" for T in atomic_T))

quantum_uS = const.e**2 / const.h * 1e6
print(f"e^2/h = {quantum_uS:.3f} uS")
for lines in (812, 813, 814):
    ideal = 2 * predicted_T(isospin_angle(lines))
    changed = 2 * predicted_T(isospin_angle(lines, 0.0, EDGE_CHANGE))
    print(f"ribbon N={lines}, width {(lines+1)*LATTICE/2:.2f} nm: "
          f"G = {ideal:.3f} e^2/h = {ideal*quantum_uS:.2f} uS; "
          f"edge bonds changed: {changed:.3f} e^2/h")
edge_turn = isospin_angle(812, 0.0, EDGE_CHANGE) - isospin_angle(812)
print(f"turn of Phi by {EDGE_CHANGE*100:.0f} % edge-bond change: "
      f"{np.degrees(edge_turn):.1f} deg")
turn_strain = brentq(lambda s: isospin_angle(812, s) - isospin_angle(812) - np.pi,
                     0.0, 0.02)
print(f"change of hopping along the ribbon turning Phi by 180 deg at N=812: {turn_strain*100:.3f} %")

thermal = const.k * TEMPERATURE_K / const.e
zeeman = 2 * const.physical_constants['Bohr magneton'][0] * FIELD_T / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0 * PERMITTIVITY * l_mag * 1e-9)
slope = STEP_EV * np.pi / (2 * RAMP_HALF_NM)
field_ratio = slope * l_mag**2 / HBAR_V
width = 813 * LATTICE / 2
print(f"bond length / l at {FIELD_T:.0f} T = {BOND/l_mag:.4f}; "
      f"ribbon width = {width/l_mag:.2f} l")
print(f"lattice correction to G at {FIELD_T:.0f} T, Phi 60 deg (one line more), ramp/l of lattice test, linear estimate: "
      f"{2*slope_reference*BOND/l_mag:+.4f} e^2/h (width 7 l), "
      f"{2*slope_long*BOND/l_mag:+.4f} e^2/h (width {long_width:.2f} l)")
print(f"thermal energy kT = {thermal*1e3:.3f} meV")
print(f"distance from step energy to window edge = "
      f"{(window*unit_energy-STEP_EV)*1e3:.1f} meV")
print(f"Zeeman splitting (g=2) = {zeeman*1e3:.2f} meV")
print(f"Coulomb energy at l, permittivity {PERMITTIVITY:.1f}: {coulomb*1e3:.1f} meV")
print(f"ramp length {2*RAMP_HALF_NM:.0f} nm, peak field {slope*10:.4f} MV/cm")
print(f"peak electric field / (v B) = {field_ratio:.3f}")
print(f"overlap of opposite edges exp(-W^2/4l^2) = {np.exp(-width**2/4/l_mag**2):.1e}")

# ---------------------------------------------------------------- final tests
assert abs(T_uniform - 1) < 2e-3
# The linear extrapolation leaves a remainder of second order in BOND/l: the
# product of the two ratios is 0.006, multiplied by a coefficient of a few units.
LIMIT_TOLERANCE = 0.03
for label, lines, strain, edge, angle, T_small, T_large, T_limit in rows:
    target = predicted_T(angle)
    assert abs(T_limit - target) < LIMIT_TOLERANCE, (label, lines, strain, T_limit)
    assert abs(T_large - target) < abs(T_small - target), (label, lines, strain)
# disorder is compared with the clean ribbon of the same lattice
assert max(abs(T - T_reference) for T in smooth_T) < 0.05
assert max(abs(T - T_reference) for T in atomic_T) > 0.1
assert field_ratio < 1 and thermal < 0.1 * (window * unit_energy - STEP_EV)
print("no test failed")
```

Output:

```
magnetic field 10.0 T, temperature 4.0 K
hopping 2.70 eV, bond length 0.142 nm
hbar*v = 0.5751 eV nm, v = 8.737e+05 m/s
magnetic length l = 8.113 nm
energy unit hbar*v/l = 70.89 meV
first Landau level = 100.2 meV
potential step +-40.0 meV = +-0.564 hbar*v/l
one-channel window = 1.313 hbar*v/l = 93.1 meV
zeroth edge level at k=0: 0.8312 hbar*v/l
edge level, grid minus cylinder formula: 1.0e-05 hbar*v/l
wall identity at k=-0.5/l: 0.3263 and 0.3271 hbar*v/l^2
lattice test, N=84: l = 1.493 nm, B = 295 T, step 0.217 eV
bond length / l: 0.0951 (N=84), 0.0636 (N=126)
uniform n ribbon: T = 1.00000
T per spin at N, at N+42, extrapolated to zero bond length, formula:
 three-fold width: N=83, strain +0.000, edge +0.00, Phi 180.0 deg: 0.9789, 0.9905, 1.0137, 1.0000
 one line more: N=84, strain +0.000, edge +0.00, Phi 60.0 deg: 0.1878, 0.2079, 0.2486, 0.2500
 two lines more: N=85, strain +0.000, edge +0.00, Phi 60.0 deg: 0.3088, 0.2906, 0.2532, 0.2500
 strained: N=83, strain -0.010, edge +0.00, Phi 124.5 deg: 0.7080, 0.7360, 0.7921, 0.7833
 strained: N=83, strain -0.020, edge +0.00, Phi 69.2 deg: 0.2500, 0.2747, 0.3240, 0.3226
 strained: N=83, strain -0.030, edge +0.00, Phi 14.1 deg: 0.0020, 0.0052, 0.0114, 0.0151
 edge bonds changed: N=84, strain +0.000, edge +0.10, Phi 78.9 deg: 0.3323, 0.3555, 0.4022, 0.4034
longer junction, N=126, width 10.46 l, l = 1.493 nm: T = 0.1858
smooth disorder (N=84), rms before envelope 32.6 meV: T = 0.1813, 0.1955
atomic disorder (N=84), full width before envelope 1.5 eV: T = 0.2090, 0.7086, 0.8622, 0.1520
e^2/h = 38.740 uS
ribbon N=812, width 99.98 nm: G = 2.000 e^2/h = 77.48 uS; edge bonds changed: 1.946 e^2/h
ribbon N=813, width 100.10 nm: G = 0.500 e^2/h = 19.37 uS; edge bonds changed: 0.807 e^2/h
ribbon N=814, width 100.23 nm: G = 0.500 e^2/h = 19.37 uS; edge bonds changed: 0.247 e^2/h
turn of Phi by 10 % edge-bond change: 18.9 deg
change of hopping along the ribbon turning Phi by 180 deg at N=812: 0.334 %
bond length / l at 10 T = 0.0175; ribbon width = 12.32 l
lattice correction to G at 10 T, Phi 60 deg (one line more), ramp/l of lattice test, linear estimate: -0.0224 e^2/h (width 7 l), -0.0236 e^2/h (width 10.46 l)
thermal energy kT = 0.345 meV
distance from step energy to window edge = 53.1 meV
Zeeman splitting (g=2) = 1.16 meV
Coulomb energy at l, permittivity 4.0: 44.4 meV
ramp length 80 nm, peak field 0.0157 MV/cm
peak electric field / (v B) = 0.180
overlap of opposite edges exp(-W^2/4l^2) = 3.2e-17
no test failed
```
